**Barrier and transfer integral for a hole hop in a model memory oxide**

Dear Marta,

A hole hops between two equivalent cation sites, L and R, of a model memory oxide. The geometry is interpolated linearly, with $x=-1$ at the minimum of diabat L and $x=+1$ at that of diabat R. In the orthonormal diabatic states, with energies counted from the diabatic minima,

$$H(x)=\begin{pmatrix}\tfrac{\lambda}{4}(1+x)^2 & J\\ J & \tfrac{\lambda}{4}(1-x)^2\end{pmatrix}.$$

The reorganisation energy $\lambda$ is the energy of either diabat at the other's minimum, and the transfer integral $J>0$ is constant. I take the assumed values $\lambda=$ 1.2 eV and, for the adiabatic splitting at $x=0$, $\Delta=$ 0.2 eV.

## A wrong attempt

**This attempt is wrong; do not use its result.** At $x=0$ the diabats cross, so the splitting there comes from the coupling alone. Therefore

$$J=\Delta .\qquad\text{(wrong)}$$

Inserting this into the barrier $E_a=(\lambda-2J)^2/(4\lambda)$, which is derived below, gives

$$E_a^{\text{wrong}}=\frac{(\lambda-2\Delta)^2}{4\lambda},$$

or 0.133 eV.

## The symptom

Put $J=\Delta$ back into $H(0)$ and diagonalise. The two levels lie 0.400 eV apart, twice the 0.2 eV that went in.

## The faulty line

The faulty line is $J=\Delta$. At the midpoint both diagonal elements equal $\lambda/4$, so the eigenvalues are $\lambda/4\pm J$. Each level moves by $J$, in opposite directions, and hence

$$\Delta=2J,\qquad J=\Delta/2 .$$

The transfer integral is therefore 0.100 eV.

## The mended derivation

The mean of the diabats is $\lambda(1+x^2)/4$ and their difference is $\lambda x$. The lower adiabat is thus

$$E_-(x)=\frac{\lambda}{4}(1+x^2)-\frac12\sqrt{\lambda^2x^2+4J^2},$$

with slope

$$E_-'(x)=\frac{\lambda x}{2}\left(1-\frac{\lambda}{\sqrt{\lambda^2x^2+4J^2}}\right).$$

For $J<\lambda/2$ the slope vanishes at $x=0$ and where the root equals $\lambda$, that is, at $x=\pm x_0$ with $x_0^2=1-4J^2/\lambda^2$. Between $0$ and $x_0$ the root is smaller than $\lambda$ and the energy falls; beyond $x_0$ it rises. By symmetry, $x=0$ is the barrier top and $\pm x_0$ are the minima. Their energies are

$$E_-(0)=\frac{\lambda}{4}-J,\qquad E_-(\pm x_0)=-\frac{J^2}{\lambda}.$$

Subtracting,

$$E_a=\frac{\lambda}{4}-J+\frac{J^2}{\lambda}=\frac{(\lambda-2J)^2}{4\lambda}=\frac{(\lambda-\Delta)^2}{4\lambda}.$$

For the model oxide this is 0.208 eV.

For $J\ge\lambda/2$ the root exceeds $\lambda$ at every $x\neq0$. The slope then has the sign of $x$, the single minimum sits at the midpoint, and the hole is shared equally by both sites. In terms of the splitting, localisation is lost at $\Delta\ge\lambda$; the slip would have put this at $\Delta\ge\lambda/2$.

## The size of the error

The slip lowers the barrier by

$$E_a-E_a^{\text{wrong}}=\frac{\Delta}{2}-\frac{3\Delta^2}{4\lambda},$$

here 0.0750 eV, or 36 % of the correct barrier. If the hopping rate is a fixed prefactor times $\exp(-E_a/k_BT)$, the wrong barrier makes the rate at 300 K too large by a factor of 18.

With best wishes,

Jonas